Selectivity and noise amplification in a two-gas sensor array

An array of N ≥ 2 sensors is exposed to two gases with concentrations c₁ and c₂. The outputs, measured from their values in the clean carrier gas, form a vector y with N components. We take the response to be linear:

y = c₁a₁ + c₂a₂ + n.  (1)

The sensitivity vectors a₁ and a₂ are known, constant and nonzero. Their components a₁ᵢ and a₂ᵢ are the responses of sensor i to unit concentration of each gas. The components of the noise n have zero mean and a common standard deviation s > 0. They are uncorrelated, and their distribution does not depend on the concentrations. Angle brackets denote averages over the noise. Lengths and scalar products are Euclidean, and the angle w between the sensitivity vectors is defined by

a₁·a₂ = |a₁||a₂| cos w,  0 ≤ w ≤ π.  (2)

An estimate of c₁ is a function of y. It is unbiased if its mean equals c₁ for all values of the unknown concentrations in an open range, and its standard error is its standard deviation. It is linear if it has the form u·y + u₀, with a fixed weight vector u and a constant u₀.

Problem 1. Gas 2 is known

(a) Find the linear unbiased estimate of c₁ with the least standard error when c₂ is known.

(b) Find its bias if the true c₂ exceeds the value used by δ.

Solution. (a) By (1), a linear estimate has the mean c₁u·a₁ + c₂u·a₂ + u₀. This equals c₁ throughout a range of c₁ when u·a₁ = 1 and u₀ = −c₂u·a₂. Since the noise components are uncorrelated, the variance is

⟨(u·n)²⟩ = s²|u|².

The task is therefore to find the shortest u with u·a₁ = 1. The Cauchy–Schwarz inequality gives 1 ≤ |u||a₁|, with equality for u = a₁/|a₁|². The best estimate is a₁·(y − c₂a₂)/|a₁|², and its standard error is

σ₀ = s/|a₁|.  (3)

(b) The excess of gas 2 adds δa₂ to y, and the weights pass it on to the estimate:

bias = δ a₁·a₂/|a₁|² = δ (|a₂|/|a₁|) cos w.  (4)

This bias does not depend on s, so it persists when the noise is reduced.

Problem 2. Gas 2 is unknown

Find the least standard error of a linear unbiased estimate of c₁ when c₂ is unknown. Treat parallel sensitivity vectors separately.

Solution. The mean c₁u·a₁ + c₂u·a₂ + u₀ must now equal c₁ while both concentrations vary. This requires u₀ = 0 and

u·a₁ = 1,  u·a₂ = 0.  (5)

Split a₁ into a part along a₂ and a remainder p:

a₁ = λ₀a₂ + p,  λ₀ = a₁·a₂/|a₂|².  (6)

With this choice of λ₀ we have p·a₂ = 0, and Pythagoras' theorem gives

|p|² = |a₁|² − (a₁·a₂)²/|a₂|² = |a₁|² sin²w.

If sin w = 0, then p = 0 and the conditions (5) contradict each other. In that case the change c₁ → c₁ + t, c₂ → c₂ − λ₀t leaves the distribution of y unaltered. No function of y can then have a mean that follows c₁, so no unbiased estimate exists, linear or otherwise.

From here on let sin w > 0. Equations (5) and (6) imply u·p = 1, and the Cauchy–Schwarz inequality gives |u| ≥ 1/|p|. The bound is reached by u₁ = p/|p|². This vector satisfies both conditions (5), because p·a₁ = |p|² and p·a₂ = 0. The best linear unbiased estimate and its standard error are thus

ĉ₁ = p·y/|p|²,  σ₁ = s/|p| = s/(|a₁| sin w).  (7)

The part λ₀a₂ of the response to gas 1 can be imitated by gas 2, and the estimate discards it. We define the selectivity of the array as sin w = |p|/|a₁|, the fraction of the length of a₁ that remains. The noise amplification is its reciprocal:

σ₁/σ₀ = 1/sin w.  (8)

It equals 1 for orthogonal vectors and grows without bound as they become parallel. Neither c₂ nor the length of a₂ enters (7). An unbiased estimate must reject any amount of gas 2, and the condition u·a₂ = 0 is the same for a short a₂ as for a long one.

Problem 3. The two errors together

(a) Find the covariance of the best linear unbiased estimates ĉ₁ and ĉ₂, and show that they are the least-squares solution of (1).

(b) Find two combinations of the estimates whose errors are uncorrelated.

(c) For what δ does the biased estimate of Problem 1 have a smaller mean square error than ĉ₁?

Solution. (a) Exchange the labels in Problem 2. The weight vector for gas 2 is u₂ = p₂/|p₂|², where

p₂ = a₂ − (a₁·a₂/|a₁|²)a₁,  |p₂| = |a₂| sin w,

and the standard error is σ₂ = s/(|a₂| sin w). The covariance of the estimates is ⟨(u₁·n)(u₂·n)⟩ = s²u₁·u₂. By (5), u₁·p₂ = −a₁·a₂/|a₁|², so

cov(ĉ₁, ĉ₂) = −s² cos w/(|a₁||a₂| sin²w) = −σ₁σ₂ cos w.  (9)

The correlation coefficient is −cos w. For an acute angle, an overestimate of one gas tends to come with an underestimate of the other.

Let A be the N × 2 matrix with columns a₁ and a₂, and let G = AᵀA. Its determinant |a₁|²|a₂|² sin²w is positive. The matrix U with rows u₁ and u₂ obeys UA = 1, the 2 × 2 unit matrix. Both rows are combinations of a₁ and a₂, so U = BAᵀ for some 2 × 2 matrix B, and BG = 1. Hence the pair ĉ = (ĉ₁, ĉ₂) satisfies

Gĉ = Aᵀy.  (10)

These are the normal equations obtained by minimising |y − c₁a₁ − c₂a₂|². The covariance matrix is s²UUᵀ = s²G⁻¹.

(b) Express both errors in units of the output, as e₁ = |a₁|(ĉ₁ − c₁) and e₂ = |a₂|(ĉ₂ − c₂). Each has the variance s²/sin²w, and their covariance is −s² cos w/sin²w. Because the variances are equal, the sum and the difference are uncorrelated. Using sin²w = (1 − cos w)(1 + cos w), we find

var[(e₁ + e₂)/√2] = s²/(1 + cos w),
var[(e₁ − e₂)/√2] = s²/(1 − cos w).  (11)

As w → 0 the first variance tends to s²/2, while the second diverges as 2s²/w². The amplified noise thus lies in the division of the signal between the gases. The weighted total c₁ + (|a₂|/|a₁|)c₂ is estimated with the error (e₁ + e₂)/|a₁|, whose standard deviation is σ₀/cos(w/2).

(c) The mean square error is the variance plus the squared bias. For the estimate of Problem 1 it is σ₀² + δ²(|a₂|/|a₁|)² cos²w. From (7) and the expression for σ₂,

σ₁² − σ₀² = σ₀² cos²w/sin²w = σ₂²(|a₂|/|a₁|)² cos²w.

The mean square error of the biased estimate therefore exceeds that of ĉ₁ by

(|a₂|/|a₁|)² (δ² − σ₂²) cos²w.  (12)

For cos w ≠ 0 the biased estimate is the better one when |δ| < σ₂, that is, when the value used for c₂ is closer to the truth than the array's own standard error for gas 2.

Problem 4. Nonlinear estimates

(a) Show that for independent Gaussian noise no unbiased estimate has a standard error below (7).

(b) Show that the Gaussian premise cannot simply be dropped. Use a₁ = (1, 1, 1, 0), a₂ = (0, 0, 0, 1) and independent noise components distributed uniformly between −L and L.

Solution. (a) Let Φ(y) be an unbiased estimate with finite variance. Make the change c₁ → c₁ + t, c₂ → c₂ − λ₀t. By (6) the mean of y moves from its initial value ȳ to ȳ + tp, so the probability density of y is

(2πs²)^(−N/2) exp(−|y − ȳ − tp|²/(2s²)).

At t = 0 the derivative of its logarithm with respect to t is p·n/s². This quantity has zero mean and the variance |p|²/s².

Unbiasedness means that ⟨Φ⟩ = c₁ + t. The finite variance of Φ and the Gaussian form of the density permit differentiation under the integral, which gives at t = 0

1 = ⟨Φ p·n⟩/s² = ⟨(Φ − c₁) p·n⟩/s².

The Cauchy–Schwarz inequality for averages now yields 1 ≤ var(Φ) |p|²/s², or

var(Φ) ≥ s²/(|a₁|² sin²w).  (13)

This is the Cramér–Rao bound for the problem, and the linear estimate (7) attains it.

(b) Here w = π/2, |a₁|² = 3 and s² = L²/3, so (7) gives σ₁² = s²/3. Take instead the midpoint between the smallest and the largest of the first three readings. Its error is (ξ + η)/2, where ξ and η are the smallest and the largest of three noise values. The noise is symmetric about zero, so this estimate is unbiased.

There are 6 ways to choose which sensors supply ξ and η, and the third value must lie between them. The joint density is therefore 6(η − ξ)/(2L)³ for −L < ξ < η < L. Introduce the range r = η − ξ. At fixed r the midpoint runs from −(L − r/2) to L − r/2, and the integral of its square over this interval is (2/3)(L − r/2)³. The variance is

∫ [6r/(2L)³] (2/3)(L − r/2)³ dr = L²/10 = 3s²/10,

with r running from 0 to 2L. This is less than s²/3.

Equation (7) thus gives the least standard error among linear unbiased estimates for uncorrelated noise of equal variance, and among all unbiased estimates when that noise is also independent and Gaussian.

Problem 5. Adding a sensor

(a) A further sensor has the sensitivities b₁ and b₂ and noise of standard deviation s, uncorrelated with the rest. Find the new value of |p|².

(b) Suppose instead that a separate instrument gives an unbiased reading of c₂ with standard error τ, uncorrelated with the noise of the array. Find the least standard error of a linear unbiased estimate of c₁.

Solution. (a) Equation (6) gives, for any λ,

|a₁ − λa₂|² = |p|² + |a₂|²(λ − λ₀)².

So |p|² is the minimum of |a₁ − λa₂|² over λ. For the enlarged array, whose quantities carry a prime, the function to be minimised has the extra term (b₁ − λb₂)². Put x = λ − λ₀ and D = b₁ − λ₀b₂. The function becomes

|p|² + |a₂|²x² + (D − b₂x)²,

which is least at x = Db₂/(|a₂|² + b₂²). Its value there is

|p′|² = |p|² + (b₁ − λ₀b₂)² |a₂|²/(|a₂|² + b₂²).  (14)

The added term is not negative, so the extra sensor cannot increase the standard error s/|p′|. A sensor with b₁ = λ₀b₂ leaves it unchanged, however large its response. If b₁ ≠ 0, such a sensor lengthens a₁ at fixed |p| and so lowers sin w. At equal s, arrays must therefore be ranked by the product |a₁| sin w rather than by the angle alone.

(b) Multiply the separate reading by s/τ. It then has the noise s and acts as a sensor with b₁ = 0 and b₂ = s/τ. Define q = |a₂|²τ²/s². Since λ₀²|a₂|² = |a₁|² cos²w, equation (14) gives

|p′|² = |a₁|² [sin²w + cos²w/(1 + q)].

The standard error is

σ(τ) = σ₀ √[(1 + q)/(1 + q sin²w)].  (15)

It tends to (3) as τ → 0 and to (7) as τ → ∞, and so joins the cases of known and unknown gas 2.

Problem 6. The sensitivity vectors of coated resonators

Model a quartz resonator as a lossless, purely elastic plate of thickness d, density ρ and shear modulus μ, vibrating in its fundamental thickness-shear mode. One face is free. The other carries a coating of mass m per unit area that moves rigidly with that face.

(a) Find the drop in frequency caused by an added mass Δm per unit area, to first order in the load.

(b) The coating on resonator i has the thickness h and is in equilibrium with an ideal gas at total pressure P and temperature T. Each vapour dissolves independently of the other. Its mass per unit volume in the coating is a constant partition coefficient, K₁ᵢ or K₂ᵢ, times its mass per unit volume in the gas. Find the sensitivity vectors for equal plates and equal h, taking the frequency drops as outputs and the mole fractions as concentrations.

Solution. (a) Let z run through the plate from the free face at z = 0. A shear displacement of amplitude X(z) and angular frequency Ω obeys μ d²X/dz² = −ρΩ²X. The solution with no stress at z = 0 is proportional to cos(θz/d), where θ = Ωd√(ρ/μ). At z = d the shear stress accelerates the coating, so that mΩ²X = μ dX/dz. Substitution gives

tan θ = −εθ,  ε = m/(ρd).  (16)

Without a load the fundamental has θ = π and the frequency f₀ = √(μ/ρ)/(2d). With a load its frequency is f₀θ/π. Differentiating (16) and using tan²θ = ε²θ², we obtain

dθ/dε = −θ/(1 + ε + ε²θ²).  (17)

At ε = 0 the slope is −π. To first order in the load the frequency therefore drops by f₀Δm/(ρd). Eliminating d gives the Sauerbrey relation,

frequency drop = SΔm,  S = 2f₀²/√(ρμ).  (18)

(b) A vapour j with molecular mass Mⱼ and mole fraction cⱼ has the mass cⱼPMⱼ/(kT) per unit volume of gas, where k is Boltzmann's constant. It adds hKⱼᵢ times this amount to the mass per unit area of coating i. The two contributions add, so the response has the form (1), with

aⱼᵢ = gⱼKⱼᵢ,  gⱼ = ShPMⱼ/(kT).  (19)

The positive factors g₁ and g₂ cancel from (2). Hence w is the angle between the two vectors of partition coefficients. Raising f₀ or h at fixed partition coefficients lengthens a₁ and a₂ but leaves the noise amplification unchanged. If the ratio K₂ᵢ/K₁ᵢ is the same for all coatings, then w = 0 and the gases cannot be separated.

Problem 7. Toluene and xylene

Three such resonators monitor toluene (gas 1) and xylene (gas 2, treated as one species) in the nitrogen exhaust of a wafer-coating tool, at T = 298 K and P = 100 kPa. The molecular masses are M₁ = 92.14 amu and M₂ = 106.17 amu.

For the plates use compiled room-temperature values for quartz: the lattice constants 4.9137 Å along a and 5.4047 Å along c (Sutter 2016), and the stiffnesses C₁₁ = 86.79 GPa and C₁₂ = 6.986 GPa (Xie 2023). Take μ = (C₁₁ − C₁₂)/2, the modulus for shear in the basal plane of a trigonal crystal. Assume 3 SiO₂ units per hexagonal cell, with atomic masses of 28.085 amu for Si and 15.999 amu for O.

The assumed parameters of the model array are f₀ = 10 MHz, coatings of thickness h = 200 nm and density 1000 kg/m³, independent Gaussian noise with s = 0.05 Hz per reading, and the following partition coefficients. All results below belong to this model.

Coating I: K₁ = 1000, K₂ = 3000
Coating II: K₁ = 1400, K₂ = 3600
Coating III: K₁ = 600, K₂ = 2000

(a) Find the sensitivities in Hz/ppm, where ppm denotes a mole fraction of one part per million.

(b) Find the selectivity, the noise amplification and the standard errors.

(c) Evaluate the made-up frequency drops y = (7.93, 10.02, 5.05) Hz, first with both gases unknown and then on the supposition that xylene is absent.

Solution. (a) The hexagonal cell has the volume (√3/2)a²c, which gives ρ = 2649 kg/m³. With μ = 39.9 GPa, the plate thickness is d = 0.194 mm, and (18) gives S = 1.95 × 10⁷ Hz m²/kg. The dry coating contributes the load ε = 3.89 × 10⁻⁴. At this load the magnitude of the slope (17) is smaller than π by 0.078 percent, and we use the first-order relation (18). Equation (19) then gives

a₁ = (0.0145, 0.0203, 0.00868) Hz/ppm,
a₂ = (0.0500, 0.0600, 0.0333) Hz/ppm.

The lengths are |a₁| = 0.0264 Hz/ppm and |a₂| = 0.0850 Hz/ppm.

(b) Equation (2) gives cos w = 0.9953, or w = 5.56°. The selectivity is sin w = 0.0969, and the noise amplification is 10.3. If xylene were known, toluene would have the standard error σ₀ = 1.90 ppm. With both gases unknown,

σ₁ = s/(|a₁| sin w) = 19.6 ppm,
σ₂ = s/(|a₂| sin w) = 6.07 ppm.

The noise is Gaussian, so by (13) no unbiased processing of the three readings can improve on these values. The errors have the correlation coefficient −0.9953. By Problem 3(b), the weighted total c₁ + 3.22 c₂ has the standard error 1.90 ppm, which is within one percent of σ₀.

(c) Equation (6) gives λ₀ = 0.3089, and the weight vector for toluene is

u₁ = p/|p|² = (−150, 263, −248) ppm/Hz.

The weights have both signs, as they must in order to cancel a vector a₂ whose components are all positive. Applying u₁ and the corresponding vector u₂ to the readings gives ĉ₁ = 191 ppm of toluene and ĉ₂ = 103 ppm of xylene.

If xylene is supposed absent, the estimate of Problem 1 returns a₁·y/|a₁|² = 520 ppm of toluene. By (4), each ppm of xylene is counted as 3.21 ppm of toluene, and the first of the normal equations (10) shows that the two toluene values differ by this factor times ĉ₂. The estimated xylene content is more than ten times σ₂. At such a content, (12) shows that the unbiased estimate has the smaller mean square error.

Problem 8. Improving the toluene reading

A fourth resonator with the same plate, coating thickness and noise may be added to the array of Problem 7. Two coatings are available, with assumed partition coefficients:

Coating IV: K₁ = 2000, K₂ = 5600
Coating V: K₁ = 500, K₂ = 600

(a) Which gives the smaller standard error for toluene?

(b) Compare this with keeping three resonators and adding a separate xylene reading with an assumed standard error τ = 2 ppm.

(c) How many repeated readings, with independent noise and constant concentrations, bring the standard error for toluene below 5 ppm with the original array and with the better four-resonator array?

Solution. (a) Coating IV responds to toluene more strongly than any of the first three, with b₁ = 0.0289 Hz/ppm. Its two sensitivities, however, give b₁ − λ₀b₂ = 9.8 × 10⁻⁵ Hz/ppm, to be compared with |p| = 0.00256 Hz/ppm. By (14) the standard error falls from 19.57 ppm to 19.56 ppm, a change of less than one part in a thousand. The noise amplification rises to 15.3, because a₁ has grown by a larger factor than p.

Coating V responds to toluene more weakly than any of the first three, with b₁ = 0.00723 Hz/ppm, but it has b₁ − λ₀b₂ = 0.00414 Hz/ppm, which exceeds |p|. The noise amplification falls to 5.64 and the standard error to 10.3 ppm. Coating V is the better choice.

(b) The separate reading has q = 11.5, and (15) gives σ(τ) = 6.38 ppm. This is smaller than the value reached with coating V, and larger than the value σ₀ = 1.90 ppm for three resonators with xylene known.

(c) The mean of R independent readings obeys (1) with s replaced by s/√R. A standard error below a target σ* therefore requires

R > [s/(σ* |a₁| sin w)]².

The right side is 15.3 for the original array and 4.26 for the array with coating V. The three resonators need 16 readings to measure toluene to better than 5 ppm with xylene unknown, and the four resonators need 5.